# Bond length and coordination in an inverse-power ionic model of hafnia: verification in Python

```python
"""
Result under test: for E_Z(r) = -M_Z*k*q^2/r + Z*B/r^n per formula unit AX2,
    r8/r7 = (8*M7/(7*M8))**(1/(n-1)).
Z: equal bonds per cation; r: bond length; M_Z: Madelung constant referred
to r and one formula unit; q: anion charge magnitude (cation has +2q);
B: repulsion strength per bond; n: repulsion exponent; k = 1/(4*pi*eps0).
Lengths are in nm and energies in eV. Each crystal is scaled uniformly.
The seven-bond crystal is obtained by equalizing the bonds of a rough
monoclinic hafnia cell; the eight-bond crystal is cubic fluorite.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm for unit charges
ANION_CHARGE = 2.0
KQ2 = COULOMB * ANION_CHARGE**2
EXPONENT = 8
R8_INPUT = 0.220
COORD_SCALE = 0.5  # nm; gives angles and fractions the weight of lengths
CHARGES = np.array([2.0] * 4 + [-1.0] * 8)  # in units of q


def translations(reach):
    return np.array(list(itertools.product(range(-reach, reach + 1), repeat=3)))


NEAR = translations(3)
FAR = translations(8)


def coulomb_cell(cell, frac, charges, damping=0.7):
    """Coulomb energy per cell in q^2/length, by a broadly damped sum.
    Gaussian clouds this broad overlap to an almost uniform, neutral density,
    so their remaining long-range energy is negligible."""
    alpha = damping / abs(np.linalg.det(cell))**(1 / 3)
    frac = frac % 1.0
    shifts = FAR @ cell
    energy = -alpha / np.sqrt(np.pi) * np.sum(charges**2)
    for i in range(len(charges)):
        vectors = ((frac - frac[i]) @ cell)[:, None, :] + shifts[None, :, :]
        dist = np.sqrt(np.einsum('abc,abc->ab', vectors, vectors))
        itself = dist < 1e-9
        dist[itself] = 1.0
        terms = erfc(alpha * dist) / dist
        terms[itself] = 0.0
        energy += 0.5 * charges[i] * (charges @ terms.sum(axis=1))
    return energy


def monoclinic(params):
    """Cell and fractional positions: four cations, then eight anions."""
    a, b, c = params[:3]
    beta = params[3] / COORD_SCALE
    cell = np.array([[a, 0, 0], [0, b, 0],
                     [c * np.cos(beta), 0, c * np.sin(beta)]])
    positions = []
    for x, y, z in params[4:].reshape(3, 3) / COORD_SCALE:
        positions += [[x, y, z], [-x, y + 0.5, 0.5 - z],
                      [-x, -y, -z], [x, 0.5 - y, z + 0.5]]
    return cell, np.array(positions)


def cation_anion_distances(cell, frac):
    """Distances from the first cation to anions in nearby cells."""
    vectors = (frac[4:, None, :] + NEAR[None, :, :] - frac[0]) @ cell
    return np.linalg.norm(vectors, axis=2).ravel()


def anion_distances(cell, frac):
    """All anion-anion distances, each pair seen from both ends."""
    anions = frac[4:] % 1.0
    vectors = (anions[:, None, None, :] - anions[None, :, None, :]
               + NEAR[None, None, :, :]) @ cell
    dist = np.linalg.norm(vectors, axis=3).ravel()
    return dist[dist > 1e-9]


# Rough monoclinic hafnia cell: lengths, angle and three independent sites.
rough_params = np.concatenate((
    [0.512, 0.517, 0.529, np.radians(99.2) * COORD_SCALE],
    COORD_SCALE * np.array([0.276, 0.040, 0.208,
                            0.070, 0.330, 0.345,
                            0.450, 0.757, 0.480])))
rough_cell, rough_frac = monoclinic(rough_params)
rough_all = cation_anion_distances(rough_cell, rough_frac)
bond_labels = np.argsort(rough_all)[:7]
rough_bonds = rough_all[bond_labels]


def tracked_bonds(params):
    return cation_anion_distances(*monoclinic(params))[bond_labels]


# Smallest-change Newton steps until the same seven bonds are equal.
params = rough_params.copy()
for _ in range(100):
    bonds = tracked_bonds(params)
    mismatch = bonds[1:] - bonds[0]
    if np.max(np.abs(mismatch)) < 1e-12:
        break
    columns = []
    for j in range(len(params)):
        step = np.zeros(len(params))
        step[j] = 1e-6
        slope = (tracked_bonds(params + step) - tracked_bonds(params - step)) / 2e-6
        columns.append(slope[1:] - slope[0])
    change = np.linalg.pinv(np.array(columns).T) @ mismatch
    params -= change * min(1.0, 0.01 / np.linalg.norm(change))

cell7, frac7 = monoclinic(params)
sorted7 = np.sort(cation_anion_distances(cell7, frac7))
d7 = sorted7[0]
assert np.ptp(sorted7[:7]) < 1e-9, "seven bonds are not equal"
assert sorted7[7] > 1.15 * d7, "seven-bond shell is not separate"

face_centred = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cell8 = np.eye(3) * R8_INPUT * 4 / np.sqrt(3)
frac8 = np.vstack((face_centred, face_centred + 0.25, face_centred + 0.75))
sorted8 = np.sort(cation_anion_distances(cell8, frac8))
d8 = sorted8[0]
assert np.ptp(sorted8[:8]) < 1e-9 and sorted8[8] > 1.15 * d8

# Check the lattice sum against a separate rock-salt series.
salt_frac = np.vstack((face_centred, face_centred + [0.5, 0, 0]))
salt_charges = np.array([1.0] * 4 + [-1.0] * 4)
salt_sum = -coulomb_cell(np.eye(3), salt_frac, salt_charges) / 8
odd = np.arange(1, 30, 2)
salt_series = 12 * np.pi * np.sum(
    1 / np.cosh(np.pi / 2 * np.hypot(odd[:, None], odd[None, :]))**2)
assert abs(salt_sum - salt_series) < 1e-6


def madelung(cell, frac, bond, damping=0.7):
    return -coulomb_cell(cell, frac, CHARGES, damping) * bond / 4


M7 = madelung(cell7, frac7, d7)
M8 = madelung(cell8, frac8, d8)
assert abs(M7 - madelung(cell7, frac7, d7, 0.8)) < 1e-5
assert abs(M8 - madelung(cell8, frac8, d8, 0.8)) < 1e-5


def predicted_ratio(n, m7=M7, m8=M8, c7=7.0, c8=8.0):
    return (c8 * m7 / (c7 * m8))**(1 / (n - 1))


def repulsion_strength(n):
    """B chosen so that fluorite has the input bond length."""
    return M8 * KQ2 * R8_INPUT**(n - 1) / (8 * n)


def crystal_energy(scale, cell, frac, n):
    """Energy per formula unit from the explicit, scaled crystal."""
    scaled = cell * scale
    dist = cation_anion_distances(scaled, frac)
    bonded = dist[dist < 1.08 * dist.min()]
    return (KQ2 * coulomb_cell(scaled, frac, CHARGES) / 4
            + repulsion_strength(n) * np.sum(bonded**(-float(n))))


# Minimize explicit crystals and compare with the derived ratio.
minima = {}
for n in (6, EXPONENT):
    found = []
    for cell, frac, bond in ((cell7, frac7, d7), (cell8, frac8, d8)):
        fit = minimize_scalar(crystal_energy, bounds=(0.85, 1.18),
                              args=(cell, frac, n), method='bounded',
                              options={'xatol': 1e-7})
        found.append((fit.x * bond, fit.fun))
    minima[n] = found
    assert abs(found[1][0] / found[0][0] - predicted_ratio(n)) < 1e-5
(r7, E7), (r8, E8) = minima[EXPONENT]
assert abs(r8 - R8_INPUT) < 1e-6
for r, energy, M in ((r7, E7, M7), (r8, E8, M8)):
    assert abs(energy + (1 - 1 / EXPONENT) * M * KQ2 / r) < 1e-5


# Test the energy-order criterion on both sides of its threshold.
def curve_minimum(M, Z):
    B = repulsion_strength(EXPONENT)
    return minimize_scalar(lambda r: -M * KQ2 / r + Z * B / r**EXPONENT,
                           bounds=(0.15, 0.32), method='bounded',
                           options={'xatol': 1e-10}).fun


threshold = (7 / 8)**(1 / EXPONENT)
assert curve_minimum(1.002 * threshold * M8, 7) < curve_minimum(M8, 8)
assert curve_minimum(0.998 * threshold * M8, 7) > curve_minimum(M8, 8)

# Bulk modulus from finite differences of the explicit fluorite crystal.
volume7 = abs(np.linalg.det(cell7)) / 4 * (r7 / d7)**3
volume8 = abs(np.linalg.det(cell8)) / 4
h = 0.002
energies = [crystal_energy(s, cell8, frac8, EXPONENT) for s in (1 - h, 1, 1 + h)]
curvature = (energies[0] - 2 * energies[1] + energies[2]) / h**2
to_gpa = const.e / 1e-27 / 1e9
bulk_numeric = curvature / (9 * volume8) * to_gpa
bulk_formula = (EXPONENT - 1) * M8 * KQ2 / (9 * volume8 * R8_INPUT) * to_gpa
assert abs(bulk_numeric / bulk_formula - 1) < 1e-3  # finite-step error

# Size neglected effects through the full repulsion sums.
rough_mean = rough_bonds.mean()
M_rough = madelung(rough_cell, rough_frac, rough_mean)
C_rough = np.sum((rough_mean / rough_bonds)**EXPONENT)
ratio_unequal = predicted_ratio(EXPONENT, m7=M_rough, c7=C_rough)
C7_tail = np.sum((d7 / sorted7)**EXPONENT)
C8_tail = np.sum((d8 / sorted8)**EXPONENT)
ratio_tail = predicted_ratio(EXPONENT, c7=C7_tail, c8=C8_tail)
anion7 = anion_distances(cell7, frac7)
anion8 = anion_distances(cell8, frac8)
C7_oxygen = np.sum((d7 / anion7)**EXPONENT) / 8
C8_oxygen = np.sum((d8 / anion8)**EXPONENT) / 8
ratio_oxygen = predicted_ratio(EXPONENT, c7=7 + C7_oxygen, c8=8 + C8_oxygen)
charge_effect = 100 * (0.99**(-2 / (EXPONENT - 1)) - 1)
expansion_coefficient = 6e-6  # rough typical linear value, per K
temperature_rise = 100.0
thermal_effect = 100 * expansion_coefficient * temperature_rise

ratio = predicted_ratio(EXPONENT)
print(f"Coulomb constant k e^2 = {COULOMB:.6f} eV nm")
print(f"anion charge magnitude = {ANION_CHARGE:.0f} e")
print(f"k q^2 = {KQ2:.5f} eV nm")
print(f"repulsion exponent n = {EXPONENT}")
print(f"rock-salt M: lattice sum {salt_sum:.6f}, series {salt_series:.6f}")
print(f"rough monoclinic bonds = {np.round(rough_bonds, 4)} nm")
print(f"rough monoclinic mean bond = {rough_mean:.5f} nm")
print(f"equalized bond before energy scaling = {d7:.5f} nm")
print(f"equalized cell a, b, c = {np.round(params[:3], 4)} nm")
print(f"equalized cell angle = {np.degrees(params[3] / COORD_SCALE):.2f} degrees")
print(f"eighth anion distance / bond, seven-bond crystal = {sorted7[7] / d7:.4f}")
print(f"shortest O-O distance / bond, seven-bond = {anion7.min() / d7:.4f}")
print(f"shortest O-O distance / bond, eight-bond = {anion8.min() / d8:.4f}")
print(f"Madelung constant M7 = {M7:.5f}")
print(f"Madelung constant M8 = {M8:.5f}")
print(f"M7/M8 = {M7 / M8:.5f}")
print(f"8 M7/(7 M8) = {8 * M7 / (7 * M8):.5f}")
print(f"r8/r7 from formula = {ratio:.6f}")
print(f"r8/r7 from minimized crystals = {r8 / r7:.6f}")
print(f"bond change from seven to eight = {100 * (ratio - 1):.3f} %")
print(f"r8/r7 if M7 = M8 = {(8 / 7)**(1 / (EXPONENT - 1)):.6f}")
print(f"repulsion strength B = {repulsion_strength(EXPONENT):.5e} eV nm^8")
print(f"equilibrium r7 = {r7:.5f} nm")
print(f"equilibrium r8 = {r8:.5f} nm")
print(f"volume per formula unit, seven = {volume7:.6f} nm^3")
print(f"volume per formula unit, eight = {volume8:.6f} nm^3")
print(f"energy per formula unit, seven = {E7:.4f} eV")
print(f"energy per formula unit, eight = {E8:.4f} eV")
print(f"energy difference E7 - E8 = {E7 - E8:.4f} eV")
print(f"M7/M8 threshold for seven to be lower = {threshold:.5f}")
print(f"fluorite bulk modulus, finite difference = {bulk_numeric:.1f} GPa")
print(f"fluorite bulk modulus, formula = {bulk_formula:.1f} GPa")
for n in (6, 8, 10):
    print(f"r8/r7 for n = {n}: {predicted_ratio(n):.6f}")
print(f"minimized crystals, n = 6: r8/r7 = {minima[6][1][0] / minima[6][0][0]:.6f}")
print(f"rough unequal-bond crystal: M = {M_rough:.5f}, C = {C_rough:.5f}")
print(f"r8/(mean r7) with unequal bonds = {ratio_unequal:.6f}")
print(f"cation-anion sums with distant pairs: C7 = {C7_tail:.4f}, C8 = {C8_tail:.4f}")
print(f"r8/r7 with distant cation-anion pairs = {ratio_tail:.6f}")
print(f"added O-O sums, same B: seven {C7_oxygen:.4f}, eight {C8_oxygen:.4f}")
print(f"r8/r7 with trial O-O repulsion = {ratio_oxygen:.6f}")
print(f"r8 change if its charges fall by 1 % = {charge_effect:.3f} %")
print(f"rough expansion coefficient = {expansion_coefficient:.1e} per K")
print(f"thermal bond change over {temperature_rise:.0f} K = {thermal_effect:.3f} %")
print("tests ok")
```

It prints:

```
Coulomb constant k e^2 = 1.439965 eV nm
anion charge magnitude = 2 e
k q^2 = 5.75986 eV nm
repulsion exponent n = 8
rock-salt M: lattice sum 1.747565, series 1.747565
rough monoclinic bonds = [0.2032 0.2058 0.2144 0.2146 0.2159 0.2225 0.2248] nm
rough monoclinic mean bond = 0.21445 nm
equalized bond before energy scaling = 0.21384 nm
equalized cell a, b, c = [0.5129 0.5175 0.5274] nm
equalized cell angle = 99.39 degrees
eighth anion distance / bond, seven-bond crystal = 1.6220
shortest O-O distance / bond, seven-bond = 1.1673
shortest O-O distance / bond, eight-bond = 1.1547
Madelung constant M7 = 4.89269
Madelung constant M8 = 5.03878
M7/M8 = 0.97101
8 M7/(7 M8) = 1.10972
r8/r7 from formula = 1.014984
r8/r7 from minimized crystals = 1.014984
bond change from seven to eight = 1.498 %
r8/r7 if M7 = M8 = 1.019259
repulsion strength B = 1.13114e-05 eV nm^8
equilibrium r7 = 0.21675 nm
equilibrium r8 = 0.22000 nm
volume per formula unit, seven = 0.035952 nm^3
volume per formula unit, eight = 0.032787 nm^3
energy per formula unit, seven = -113.7638 eV
energy per formula unit, eight = -115.4311 eV
energy difference E7 - E8 = 1.6674 eV
M7/M8 threshold for seven to be lower = 0.98345
fluorite bulk modulus, finite difference = 501.4 GPa
fluorite bulk modulus, formula = 501.4 GPa
r8/r7 for n = 6: 1.021040
r8/r7 for n = 8: 1.014984
r8/r7 for n = 10: 1.011635
minimized crystals, n = 6: r8/r7 = 1.021040
rough unequal-bond crystal: M = 4.93656, C = 7.30387
r8/(mean r7) with unequal bonds = 1.010128
cation-anion sums with distant pairs: C7 = 7.1485, C8 = 8.1575
r8/r7 with distant cation-anion pairs = 1.014767
added O-O sums, same B: seven 1.4113, eight 2.1977
r8/r7 with trial O-O repulsion = 1.023583
r8 change if its charges fall by 1 % = 0.288 %
rough expansion coefficient = 6.0e-06 per K
thermal bond change over 100 K = 0.060 %
tests ok
```
